# Mean inner potential from electron second moments, with pseudopotential corrections: verification in Python

```python
"""Mean inner potential from second moments, and its pseudopotential correction.

Result under test (Hartree atomic units, potential zero in vacuum):
    V0 = 2 pi/(3 Omega) * M,   M = integral of r^2 n(r) over all space,
for one neutral spherical atom per cell of volume Omega.
With pseudopotentials M = M_ps + M_core + Delta_M, where Delta_M is the
all-electron minus pseudo valence moment.  If E_raw is the cell mean of
V_loc + V_Hartree (energy of an electron), then
    V0 = -E_raw + [alpha + 2 pi/3 (M_core + Delta_M)]/Omega,
    alpha = integral of (V_loc + Z_valence/r) over all space.
Example: Pd atom, 4d10, nonrelativistic LDA, superposed on an fcc lattice.
Radial densities below mean 4 pi r^2 n(r); orbitals are u(r) = r R(r).
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import eval_legendre, ndtr, roots_jacobi
from pyscf.dft import libxc

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10
PI = np.pi

# Radial spectral elements; every pseudization radius is an element edge.
ORDER = 16
edges = np.array([0.0, 0.15, 0.6, 1.6, 2.0, 2.4, 5.0, 10.0, 20.0, 40.0])
x = np.concatenate(([-1.0], np.sort(roots_jacobi(ORDER - 1, 1, 1)[0]), [1.0]))
legendre = eval_legendre(ORDER, x)
wx = 2 / (ORDER * (ORDER + 1) * legendre**2)
gap = x[:, None] - x[None, :] + np.eye(ORDER + 1)
D = legendre[:, None] / legendre[None, :] / gap
np.fill_diagonal(D, 0.0)
D[0, 0] = -ORDER * (ORDER + 1) / 4
D[-1, -1] = ORDER * (ORDER + 1) / 4

size = ORDER * (len(edges) - 1) + 1
r_full, w_full = np.zeros(size), np.zeros(size)
stiffness = np.zeros((size, size))
for e in range(len(edges) - 1):
    part = slice(e * ORDER, (e + 1) * ORDER + 1)
    length = edges[e + 1] - edges[e]
    r_full[part] = edges[e] + (x + 1) * length / 2
    w_full[part] += wx * length / 2
    stiffness[part, part] += 2 / length * (D.T * wx) @ D
r, w = r_full[1:-1], w_full[1:-1]
stiffness = stiffness[1:-1, 1:-1]
kinetic = 0.5 * stiffness / np.sqrt(np.outer(w, w))


def integral(f):
    return float(np.dot(w, f))


def moment(radial_density):
    return integral(r**2 * radial_density)


def integral_to_edge(f, k):
    """Integral from zero to edges[k] of a function vanishing at both ends."""
    full = np.concatenate(([0.0], f, [0.0]))
    total = 0.0
    for e in range(k):
        part = slice(e * ORDER, (e + 1) * ORDER + 1)
        total += np.dot(wx, full[part]) * (edges[e + 1] - edges[e]) / 2
    return float(total)


def radial_states(l, potential, count):
    h = kinetic + np.diag(potential + l * (l + 1) / (2 * r**2))
    energy, vector = eigh(h, subset_by_index=[0, count - 1])
    return energy, vector / np.sqrt(w)[:, None]


def hartree_times_r(radial_density):
    """Solve U'' = -4 pi r n with U(0)=0 and U(rmax)=number of electrons."""
    inner = np.linalg.solve(stiffness, w * radial_density / r)
    return inner + integral(radial_density) * r / edges[-1]


def xc_potential(radial_density):
    rho = np.maximum(radial_density, 0) / (4 * PI * r**2) + 1e-30
    return np.asarray(libxc.eval_xc("lda,vwn", rho)[1][0]).ravel()


def self_consistent(bare, occupations, start, core_for_xc):
    potential, old = start.copy(), np.zeros_like(r)
    for _ in range(400):
        levels = {l: radial_states(l, potential, len(f))
                  for l, f in occupations.items()}
        density = np.zeros_like(r)
        for l, f in occupations.items():
            density += levels[l][1]**2 @ np.array(f, dtype=float)
        new = (bare + hartree_times_r(density) / r
               + xc_potential(density + core_for_xc))
        if integral(abs(density - old)) < 1e-8:
            return new, density, levels
        old = density
        potential = potential + 0.3 * (new - potential)
    raise RuntimeError("self-consistency not reached")


# Solver check against the analytic hydrogen-like ground states.
e_h, u_h = radial_states(0, -1 / r, 1)
assert abs(e_h[0] + 0.5) < 1e-7
assert abs(moment(u_h[:, 0]**2) - 3) < 1e-5
e_z, _ = radial_states(0, -46 / r, 1)
assert abs(e_z[0] / (-46**2 / 2) - 1) < 1e-7

# All-electron Pd atom.
Z, Z_VALENCE = 46, 10
shells = {0: [2, 2, 2, 2], 1: [6, 6, 6], 2: [10, 10]}
scaled = r * Z**(1 / 3) / 0.8853
start = -np.maximum(1.0, Z / (1 + 0.536 * scaled)**2) / r
v_ae, n_ae, levels_ae = self_consistent(-Z / r, shells, start, 0 * r)
eps_d, u_d = levels_ae[2][0][1], levels_ae[2][1][:, 1]
n_val = Z_VALENCE * u_d**2
n_core = n_ae - n_val
m_all, m_val, m_core = moment(n_ae), moment(n_val), moment(n_core)

edge_angstrom = 3.9
a = edge_angstrom / BOHR_ANGSTROM
omega = a**3 / 4
v0_moment = 2 * PI / (3 * omega) * m_all
v0_direct = 4 * PI / omega * integral(r * (Z - hartree_times_r(n_ae)))
assert abs(v0_direct - v0_moment) < 1e-5


def slab_mean(charge_left, area, spacing):
    """Potential averaged over the central period of a 21-layer slab."""
    dz = spacing / 400
    n = int(np.ceil((10 * spacing + 20) / dz))
    z = (np.arange(-n, n) + 0.5) * dz
    q = sum(charge_left(z - j * spacing) for j in range(-10, 11))
    phi = -4 * PI / area * cumulative_trapezoid(q, dx=dz, initial=0)
    return float(phi[abs(z) < spacing / 2].mean())


def pd_charge_left(z):
    below = np.clip(0.5 * (1 + z[:, None] / r[None, :]), 0, 1)
    return Z * (z > 0) - below @ (w * n_ae)


v0_slab = slab_mean(pd_charge_left, a**2 / 2, a / 2)
assert abs(v0_slab / v0_moment - 1) < 1e-3

# Anisotropic neutral unit: the mean potential depends on the slab face.
model_n, model_edge, width_x, width_z = 10, 6.0, 0.5, 0.8
face = {}
for name, width in (("x", width_x), ("z", width_z)):
    face[name] = slab_mean(
        lambda z, s=width: model_n * ((z > 0) - ndtr(z / s)),
        model_edge**2, model_edge)
    directional = 2 * PI * model_n * width**2 / model_edge**3
    assert abs(face[name] / directional - 1) < 1e-3
model_third = (2 * PI / (3 * model_edge**3) * model_n
               * (2 * width_x**2 + width_z**2))
assert abs((2 * face["x"] + face["z"]) / 3 / model_third - 1) < 1e-3
assert abs(face["z"] / model_third - 1) > 0.1


def pseudize(k):
    """Nodeless norm-conserving 4d orbital and its unscreened potential."""
    rc, node = edges[k], k * ORDER - 1
    u = u_d * np.sign(u_d[node])
    full = np.concatenate(([0.0], u, [0.0]))
    left = slice((k - 1) * ORDER, k * ORDER + 1)
    slope = D[-1] @ full[left] * 2 / (edges[k] - edges[k - 1])
    log_slope = slope / u[node]
    p0 = np.log(u[node] / rc**3)
    p1 = log_slope - 3 / rc
    p2 = 6 / rc**2 + 2 * (v_ae[node] - eps_d) - log_slope**2 + 3 / rc**2
    first = p1 / (2 * rc)
    second = (p2 - 2 * first) / (4 * rc**2)
    inside = r < rc - 1e-9
    s = r[inside]**2
    t = s - rc**2

    def orbital(g):
        return r[inside]**3 * np.exp(p0 + first * t + second * t**2 / 2
                                     + g * t**3)

    def norm_error(g):
        return np.dot(w[inside], orbital(g)**2 - u[inside]**2)

    g = brentq(norm_error, -40 / rc**6, 40 / rc**6, xtol=1e-15, rtol=1e-13)
    pseudo = u.copy()
    pseudo[inside] = orbital(g)
    d1 = first + second * t + 3 * g * t**2
    d2 = second + 6 * g * t
    screened = v_ae.copy()
    screened[inside] = eps_d + 7 * d1 + 2 * s * (d2 + d1**2)
    n_ps = Z_VALENCE * pseudo**2
    local = (screened - hartree_times_r(n_ps) / r
             - xc_potential(n_ps + n_core))
    return local, screened, n_ps


results = {}
for k in (3, 4, 5):
    v_loc, v_scr, n_built = pseudize(k)
    delta_m = moment(n_val - n_built)
    # A displaced start makes the pseudo-atom find its own density.
    _, n_ps, levels_ps = self_consistent(
        v_loc, {2: [10]}, v_scr - 0.3 * np.exp(-r), n_core)
    assert abs(levels_ps[2][0][0] - eps_d) < 1e-5
    alpha = 4 * PI * integral(r**2 * v_loc + Z_VALENCE * r)
    raw = 4 * PI / omega * integral(r**2 * v_loc + r * hartree_times_r(n_ps))
    corrected = -raw + (alpha + 2 * PI / 3 * (m_core + delta_m)) / omega
    assert abs(corrected - v0_direct) < 2e-5
    results[k] = dict(v_loc=v_loc, v_scr=v_scr, n_ps=n_ps, delta=delta_m,
                      alpha=alpha, raw=raw, corrected=corrected)
raw_values = [item["raw"] for item in results.values()]
assert max(raw_values) - min(raw_values) > 1e-3

# Transfer to a compressed neutral atom; the wall starts outside r_c.
wall_strength, wall_start = 0.1, edges[5]
wall = wall_strength * np.maximum(r - wall_start, 0)**3
_, n_ae_wall, levels_wall = self_consistent(
    -Z / r + wall, shells, v_ae + wall, 0 * r)
ref = results[4]
_, n_ps_wall, _ = self_consistent(
    ref["v_loc"] + wall, {2: [10]}, ref["v_scr"] + wall, n_core)
n_val_wall = Z_VALENCE * levels_wall[2][1][:, 1]**2
m_wall = moment(n_ae_wall)
m_core_wall = moment(n_ae_wall - n_val_wall)
m_ps_wall = moment(n_ps_wall)
delta_wall = moment(n_val_wall) - m_ps_wall
charge_ratio = (integral_to_edge(n_ps_wall, 4)
                / integral_to_edge(ref["n_ps"], 4))
m_transfer = m_ps_wall + m_core + ref["delta"]
m_scaled = m_ps_wall + m_core + charge_ratio * ref["delta"]
transfer_error = m_transfer - m_wall
assert abs(transfer_error) < 0.02 * abs(m_core + ref["delta"])
assert abs(m_wall - m_all) > 5 * abs(transfer_error)

volt = 2 * PI / (3 * omega) * HARTREE_EV
print("Pd atom: nonrelativistic LDA (Slater + VWN), 4d10")
print(f"Nuclear charge; valence electrons: {Z}; {Z_VALENCE}")
print(f"Chosen fcc edge: {edge_angstrom:.1f} angstrom = {a:.4f} bohr")
print(f"Volume per atom: {omega:.4f} bohr^3")
print(f"4d eigenvalue: {eps_d:.5f} hartree")
print(f"Second moment, all electrons: {m_all:.4f} bohr^2")
print(f"Second moment, core: {m_core:.4f} bohr^2")
print(f"Second moment, 4d valence: {m_val:.4f} bohr^2")
print(f"V0 from moment: {v0_moment:.6f} hartree/e")
print(f"V0 from moment: {v0_moment * HARTREE_EV:.4f} V")
print(f"V0 from Poisson potential: {v0_direct * HARTREE_EV:.4f} V")
print(f"V0 from 21-layer (001) slab: {v0_slab * HARTREE_EV:.4f} V")
print(f"Core part of V0: {volt * m_core:.4f} V")
print(f"Valence part of V0: {volt * m_val:.4f} V")
for k, item in results.items():
    print(f"--- pseudization radius {edges[k]:.1f} bohr")
    print(f"Pseudo-valence moment: {moment(item['n_ps']):.4f} bohr^2")
    print(f"Delta_M: {item['delta']:.5f} bohr^2; "
          f"its part of V0: {volt * item['delta']:.4f} V")
    print(f"alpha: {item['alpha']:.4f} hartree bohr^3")
    print(f"Raw mean E_raw: {item['raw'] * HARTREE_EV:.4f} eV")
    print(f"alpha/Omega: {item['alpha'] / omega * HARTREE_EV:.4f} eV")
    print(f"Corrected V0: {item['corrected'] * HARTREE_EV:.4f} V")
core_out = integral(n_core) - integral_to_edge(n_core, 4)
print(f"Core charge beyond 2.0 bohr: {core_out:.4f} electrons")
print("--- compressed atom, pseudization radius 2.0 bohr")
print(f"Wall: {wall_strength:.1f} (r-{wall_start:.1f})^3 hartree, r in bohr")
print(f"All-electron moment: {m_wall:.4f} bohr^2")
print(f"Relaxed core moment: {m_core_wall:.4f} bohr^2")
print(f"Pseudo-valence moment: {m_ps_wall:.4f} bohr^2")
print(f"Actual valence-minus-pseudo moment: {delta_wall:.5f} bohr^2")
print(f"Pseudo charge ratio inside radius: {charge_ratio:.5f}")
print(f"Moment with free-atom correction: {m_transfer:.4f} bohr^2")
print(f"Moment with scaled Delta_M: {m_scaled:.4f} bohr^2")
print(f"Transfer error, free-atom correction: {transfer_error:.5f} bohr^2")
print(f"Transfer error, scaled Delta_M: {m_scaled - m_wall:.5f} bohr^2")
print("--- anisotropic Gaussian model unit")
print(f"Electrons: {model_n}; cubic edge: {model_edge:.1f} bohr")
print(f"Widths x=y, z: {width_x:.1f}, {width_z:.1f} bohr")
print(f"V0, slab normal x: {face['x'] * HARTREE_EV:.4f} V")
print(f"V0, slab normal z: {face['z'] * HARTREE_EV:.4f} V")
print(f"V0, one-third formula: {model_third * HARTREE_EV:.4f} V")
print("OK")
```

Running it gives:

```
Pd atom: nonrelativistic LDA (Slater + VWN), 4d10
Nuclear charge; valence electrons: 46; 10
Chosen fcc edge: 3.9 angstrom = 7.3699 bohr
Volume per atom: 100.0761 bohr^3
4d eigenvalue: -0.16077 hartree
Second moment, all electrons: 44.7097 bohr^2
Second moment, core: 12.9541 bohr^2
Second moment, 4d valence: 31.7556 bohr^2
V0 from moment: 0.935686 hartree/e
V0 from moment: 25.4613 V
V0 from Poisson potential: 25.4613 V
V0 from 21-layer (001) slab: 25.4619 V
Core part of V0: 7.3771 V
Valence part of V0: 18.0842 V
--- pseudization radius 1.6 bohr
Pseudo-valence moment: 31.8885 bohr^2
Delta_M: -0.13289 bohr^2; its part of V0: -0.0757 V
alpha: 1.8302 hartree bohr^3
Raw mean E_raw: -17.6622 eV
alpha/Omega: 0.4977 eV
Corrected V0: 25.4613 V
--- pseudization radius 2.0 bohr
Pseudo-valence moment: 32.1448 bohr^2
Delta_M: -0.38913 bohr^2; its part of V0: -0.2216 V
alpha: 3.8933 hartree bohr^3
Raw mean E_raw: -17.2472 eV
alpha/Omega: 1.0586 eV
Corrected V0: 25.4613 V
--- pseudization radius 2.4 bohr
Pseudo-valence moment: 32.8046 bohr^2
Delta_M: -1.04895 bohr^2; its part of V0: -0.5974 V
alpha: 8.0195 hartree bohr^3
Raw mean E_raw: -16.5010 eV
alpha/Omega: 2.1806 eV
Corrected V0: 25.4613 V
Core charge beyond 2.0 bohr: 0.1567 electrons
--- compressed atom, pseudization radius 2.0 bohr
Wall: 0.1 (r-2.4)^3 hartree, r in bohr
All-electron moment: 40.3586 bohr^2
Relaxed core moment: 13.0246 bohr^2
Pseudo-valence moment: 27.7901 bohr^2
Actual valence-minus-pseudo moment: -0.45610 bohr^2
Pseudo charge ratio inside radius: 1.02634
Moment with free-atom correction: 40.3551 bohr^2
Moment with scaled Delta_M: 40.3448 bohr^2
Transfer error, free-atom correction: -0.00355 bohr^2
Transfer error, scaled Delta_M: -0.01381 bohr^2
--- anisotropic Gaussian model unit
Electrons: 10; cubic edge: 6.0 bohr
Widths x=y, z: 0.5, 0.8 bohr
V0, slab normal x: 1.9790 V
V0, slab normal z: 5.0661 V
V0, one-third formula: 3.0079 V
OK
```
